# The small-DMI skyrmion: notes on every coefficient

A thin ferromagnetic film of thickness $t$ carries a unit magnetisation $\mathbf m(x,y)$ that is uniform through the thickness. Its energy, counted from the uniform state $m_z=1$, is

$$E=t\int d^2r\,\Big\{A\big[(\partial_x\mathbf m)^2+(\partial_y\mathbf m)^2\big]+D\big[m_z\nabla\!\cdot\!\mathbf m-(\mathbf m\cdot\nabla)m_z\big]+K(1-m_z^2)\Big\}.$$

Here $A>0$ is the exchange stiffness, $D>0$ the interfacial Dzyaloshinskii–Moriya (DMI) constant, and $K>0$ the effective perpendicular anisotropy, in which the stray field is included as a local shape term. The wall length is $\Delta=\sqrt{A/K}$ and the small parameter is $\delta=D/\sqrt{AK}$. For $\delta\to0$ the notes arrive at

$$\frac Et\simeq 8\pi A-8\pi DR+8\pi KR^2\ln\frac{\Delta}{R},\qquad R\simeq\frac{D/2}{K\ln(\Delta/R)},\qquad E\simeq 8\pi At-\frac{2\pi D^2t}{K\ln(\Delta/R)} .$$

The sign $\simeq$ means leading logarithm: constants added to $\ln(\Delta/R)$ are dropped. The derivation uses a family of trial profiles with a Belavin–Polyakov core and a decaying tail. Its lowest energy is therefore an upper bound on the minimum over all profiles with the same boundary values.

## Note 1. On the sign of the DMI term

**Problem.** Reduce the energy for a radial texture $\mathbf m=(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta)$, where $\varphi$ is the polar angle in the plane, $\theta=\theta(r)$, $\theta(0)=\pi$ and $\theta(\infty)=0$.

**Solution.** The radial derivative of $\mathbf m$ has squared length $\theta'^2$. The azimuthal derivative, divided by $r$, has squared length $\sin^2\theta/r^2$. For the DMI term,

$$\nabla\!\cdot\!\mathbf m=\theta'\cos\theta+\frac{\sin\theta}{r},\qquad(\mathbf m\cdot\nabla)m_z=-\theta'\sin^2\theta .$$

Multiplying the first by $\cos\theta$ and subtracting the second, the two terms in $\theta'$ add up to $\theta'$:

$$\frac{E}{2\pi t}=\int_0^\infty r\,dr\left\{A\Big[\theta'^2+\frac{\sin^2\theta}{r^2}\Big]+D\Big[\theta'+\frac{\sin\theta\cos\theta}{r}\Big]+K\sin^2\theta\right\}.$$

The angle falls from $\pi$ to $0$, so the term $D\theta'$ lowers the energy for $D>0$. For $D<0$ the replacement $\theta\to-\theta$ reverses the DMI term and leaves the other two unchanged, so $|D|$ takes the place of $D$.

## Note 2. On the floor $8\pi A$

**Problem.** Show that the exchange energy of such a texture is at least $8\pi At$, and find the profiles that reach this value.

**Solution.** Put $u=\tan(\theta/2)$, which runs from $\infty$ at the centre to $0$ far away. Then

$$\theta'=\frac{2u'}{1+u^2},\qquad \sin\theta=\frac{2u}{1+u^2},$$

and the exchange energy is

$$\frac{E_A}{t}=8\pi A\int_0^\infty\frac{r\,(u'^2+u^2/r^2)}{(1+u^2)^2}\,dr .$$

Complete the square: $u'^2+u^2/r^2=(u'+u/r)^2-2uu'/r$. The cross term is a total derivative, because

$$-\frac{2uu'}{(1+u^2)^2}=\frac{d}{dr}\,\frac1{1+u^2},$$

and $1/(1+u^2)$ rises from $0$ to $1$. Hence

$$\frac{E_A}{t}=8\pi A+8\pi A\int_0^\infty\frac{r\,(u'+u/r)^2}{(1+u^2)^2}\,dr .$$

The remaining integral is not negative. It vanishes for $u'=-u/r$, that is for $u=R/r$ with any $R>0$. This is the Belavin–Polyakov profile, with $m_z=0$ at $r=R$. Exchange alone leaves $R$ undetermined, so the radius must come from the two weaker terms.

## Note 3. On the need for a cut-off

**Problem.** Find the anisotropy energy of the profile $u=R/r$ inside a disc of radius $L$. Then find how a profile with finite energy must decay.

**Solution.** With $\sin\theta=2rR/(r^2+R^2)$,

$$2\pi K\int_0^L r\sin^2\theta\,dr=4\pi KR^2\left[\ln\Big(1+\frac{L^2}{R^2}\Big)-\frac{L^2}{L^2+R^2}\right].$$

This grows without bound as $L\to\infty$. The slow tail $\theta/2\approx R/r$ is the cause, so anisotropy must change the tail however small $K$ is.

The Euler–Lagrange equation of the radial energy is

$$A\Big(\theta''+\frac{\theta'}r\Big)=\frac{\sin2\theta}{2}\Big(\frac{A}{r^2}+K\Big)-\frac{D\sin^2\theta}{r}.$$

For small $\theta$ the DMI term is of second order and drops out. What remains is

$$\theta''+\frac{\theta'}r-\frac{\theta}{r^2}=\frac{\theta}{\Delta^2},$$

whose decaying solution is the modified Bessel function $K_1(r/\Delta)$. Since $K_1(x)\to1/x$ for $x\to0$, this tail joins the core smoothly. A single formula covers both regions:

$$u(r)=\frac R\ell\,K_1\!\Big(\frac r\ell\Big).$$

For $r\ll\ell$ it is $R/r$, and for $r\gg R$ it is small and gives $\theta/2\approx u$. The decay length $\ell$ is left free for now, so that the energy can choose it. The radius at which $m_z=0$ tends to $R$ when $R/\ell\to0$.

## Note 4. On why the cut-off is $\Delta$

**Problem.** Compute the exchange excess and the anisotropy energy of this profile for $\kappa=R/\ell\to0$, and minimise their sum over $\ell$ at fixed $R$.

**Solution.** The identity $K_1'(x)+K_1(x)/x=-K_0(x)$ turns the square of Note 2 into a Bessel function. With $x=r/\ell$,

$$\frac{E_A}{t}-8\pi A=8\pi A\,\frac{R^2}{\ell^2}\,I_0,\qquad \frac{E_K}{t}=8\pi KR^2\,I_1,$$

$$I_n=\int_0^\infty\frac{x\,K_n(x)^2}{(1+\kappa^2K_1(x)^2)^2}\,dx,\qquad n=0,1 .$$

In $I_0$ the denominator may be set to 1 in the limit, and

$$I_0\to\int_0^\infty xK_0^2\,dx=\frac12 .$$

In $I_1$ that step would produce a divergence at small $x$. Split the range at $\eta$ with $\kappa\ll\eta\ll1$. Below $\eta$ put $K_1=1/x$:

$$\int_0^\eta\frac{x^3\,dx}{(x^2+\kappa^2)^2}\to\ln\frac\eta\kappa-\frac12 .$$

Above $\eta$ the denominator is 1, and with $K_2=K_0+2K_1/x$

$$\int_\eta^\infty xK_1^2\,dx=\frac{\eta^2}{2}\big[K_0K_2-K_1^2\big]_{x=\eta}\to\ln\frac2\eta-\gamma-\frac12,$$

where $\gamma$ is Euler's constant and $K_0(\eta)\to\ln(2/\eta)-\gamma$ was used. The auxiliary $\eta$ cancels in the sum:

$$I_1\to\ln\frac{2}{\kappa}-\gamma-1 .$$

The two energies together are

$$\frac{E_A+E_K}{t}-8\pi A\to8\pi R^2\left[\frac{A}{2\ell^2}+K\Big(\ln\frac{2\ell}{R}-\gamma-1\Big)\right].$$

A short tail costs exchange and a long one costs anisotropy. The derivative with respect to $\ell$ is proportional to $-A/\ell^3+K/\ell$ and vanishes at $\ell=\sqrt{A/K}=\Delta$. The second derivative of the bracket there is twice $K/\Delta^2$ and thus positive, so this is a minimum. Note 5 shows that the DMI energy does not depend on $\ell$ in this limit, so it does not shift the choice. At $\ell=\Delta$,

$$\frac{E_A+E_K}{t}\to8\pi A+8\pi KR^2\left[\ln\frac{2\Delta}{R}-\gamma-\frac12\right].$$

Its leading logarithm is the term $8\pi KR^2\ln(\Delta/R)$.

## Note 5. On $8\pi DR$ where the bare core gives $4\pi DR$

**Problem.** Insert $u=R/r$ in the DMI energy and obtain $-4\pi DR$. Then show that the profile with a decaying tail gives $-8\pi DR$, and locate the difference.

**Solution.** For $u=R/r$ one has $\theta'=-\sin\theta/r$, and the DMI density is $D$ times

$$-\frac{\sin\theta\,(1-\cos\theta)}{r}=-\frac{4R^3}{(r^2+R^2)^2}.$$

Its integral over the plane is $-4\pi R$, which gives $-4\pi DR$.

Now integrate the first DMI term by parts for a general profile:

$$\int_0^\infty(r\theta'+\sin\theta\cos\theta)\,dr=\big[r\theta\big]_0^\infty-\int_0^\infty\Big(\theta-\frac12\sin2\theta\Big)dr .$$

The last integrand is of order $\theta^3$ for small $\theta$, so its integral is governed by the core. With $s=r/R$ and the core profile $\theta=2\arctan(1/s)$, a second integration by parts gives

$$\int_0^\infty\Big(\theta-\frac12\sin2\theta\Big)ds=2\int_0^\infty\sin^3\theta\,ds=\int_0^\infty\frac{16\,s^3}{(1+s^2)^3}\,ds=4 .$$

The decaying profile has the same limit. Since $xK_1(x)\le1$, its angle lies below that of the core profile at every $s$. The integrand increases with $\theta$, so dominated convergence applies.

The boundary term makes the difference. For the bare core $r\theta\to2R$, and the total is $2R-4R=-2R$. For the decaying tail $r\theta\to0$, and the total is $-4R$. Multiplication by $2\pi D$ gives

$$\frac{E_D}{t}\to-8\pi DR,$$

whatever the value of $\ell$.

The second half of this energy sits in the tail. There $\theta$ is small, and the DMI density times $r$ is $D\,(r\theta'+\theta)=D\,(r\theta)'$. Between a radius $r_1$ with $R\ll r_1\ll\ell$ and infinity, $r\theta$ falls from $2R$ to $0$. This region therefore contributes $2\pi D\cdot(-2R)=-4\pi DR$, as much as the core. The limits do not commute: removing the cut-off before integrating loses half of the DMI energy.

## Note 6. On the radius and the depth of the minimum

**Problem.** Minimise the assembled energy over $R$ and find the leading logarithm of the radius and of the energy.

**Solution.** Notes 4 and 5 give

$$\frac Et=8\pi A-8\pi DR+8\pi KR^2\left[\ln\frac{2\Delta}{R}-\gamma-\frac12\right].$$

Differentiating the logarithm adds another $-\frac12$ to the bracket, and stationarity reads

$$R=\frac{D/2}{K\left[\ln(2\Delta/R)-\gamma-1\right]} .$$

In terms of $\rho=R/\Delta$ this is $\rho\,[\ln(2/\rho)-\gamma-1]=\delta/2$. As $\delta\to0$ it has two roots. One tends to $0$. The other tends to the finite value at which the bracket vanishes, and it is discarded because the energy was derived for $\rho\to0$. At the small root the second derivative of the energy has the sign of $\ln(2/\rho)-\gamma-2$, which is positive for $\rho\to0$. The small root is a minimum.

Since $\rho\to0$, the logarithm outgrows the constants beside it:

$$R\simeq\frac{D/2}{K\ln(\Delta/R)} .$$

The radius still stands on both sides. Taking the logarithm of $\rho\ln(1/\rho)=\delta/2$ gives $\ln(1/\rho)=\ln(2/\delta)+\ln\ln(1/\rho)$. The last term grows more slowly than the left side, so $\ln(\Delta/R)\simeq\ln(1/\delta)$ and

$$R\simeq\frac{D/2}{K\ln(\sqrt{AK}/D)} .$$

For the energy, stationarity allows the bracket to be eliminated:

$$\frac Et-8\pi A=-4\pi DR+4\pi KR^2 .$$

The ratio of the second term to the first has magnitude $KR/D$, which tends to $0$ as the inverse of the logarithm. Therefore

$$E-8\pi At\simeq-4\pi DRt\simeq-\frac{2\pi D^2t}{K\ln(\Delta/R)} .$$

Half of the DMI gain $8\pi DRt$ is spent on anisotropy at this order.

## Note 7. On a check by dilation

**Problem.** Derive the relation between $E_D$ and $E_K$ that a stationary profile must obey, and test the radius of Note 6 with it.

**Solution.** Replace $\theta(r)$ by $\theta(r/\lambda)$. Exchange is unchanged, the DMI energy is multiplied by $\lambda$ and the anisotropy energy by $\lambda^2$. If $\theta$ is stationary and the three energies are finite, the derivative of $E_A+\lambda E_D+\lambda^2E_K$ vanishes at $\lambda=1$:

$$E_D+2E_K=0 .$$

Insert $E_D/t=-8\pi DR$ and the anisotropy energy by itself, $E_K/t=8\pi KR^2[\ln(2\Delta/R)-\gamma-1]$. The result is

$$D=2KR\left[\ln\frac{2\Delta}{R}-\gamma-1\right],$$

which is the condition of Note 6, constants included. The check is blind to the factor of Note 5: with $4\pi DR$ the two conditions would still agree with each other, and both would give a radius belonging to half the DMI constant. The factor therefore has to be settled by the boundary term, as was done there.

## Note 8. On a Ta/CoFeB/MgO film with weak DMI

**Problem.** Apply the result to a model magnetic film of the Ta/CoFeB/MgO kind, tuned to small effective anisotropy. Assume $A=$ 10⁻¹¹ J/m, $K=$ 1000 J/m³, $t=$ 1 nm and an atomic spacing of 0.25 nm. Take three assumed DMI constants, $D=$ 2 × 10⁻⁶, 5 × 10⁻⁶ and 10⁻⁵ J/m². Find the radii, and compare the depth of the energy minimum for the largest $D$ with $k_BT$ at 300 K.

**Solution.** The wall length is $\Delta=$ 100 nm and $\sqrt{AK}=$ 1.00 × 10⁻⁴ J/m². The three values of $\delta$ are 0.0200, 0.0500 and 0.100.

The table gives two radii for each $D$. The first solves the leading-logarithm relation of Note 6 between $R$ and $\ln(\Delta/R)$. The second solves the condition of Note 6 with its constants.

| $D$ (J/m²) | $R$, leading logarithm (nm) | $R$, with constants (nm) |
|---|---|---|
| 2 × 10⁻⁶ | 0.154 | 0.185 |
| 5 × 10⁻⁶ | 0.466 | 0.588 |
| 10⁻⁵ | 1.11 | 1.51 |

With the integrals of Notes 4 and 5 evaluated numerically at finite $R/\Delta$, the trial energy at $\ell=\Delta$ is lower at the second radius than at radii one twentieth smaller and one twentieth larger, in every row. It therefore has a minimum within one twentieth of the second radius. The ratio of the first radius to the second is 0.735 for the largest $D$ and 0.836 for the smallest. The constants beside the logarithm thus matter in this model film, and they matter less as $D$ falls.

For the smallest $D$ the computed radius is below the assumed atomic spacing. The continuum energy presupposes a magnetisation that varies slowly from atom to atom, so that row lies outside the premises of the model.

For the largest $D$ the floor is $8\pi At=$ 1.57 eV. The minimum lies below it by

$$4\pi DRt-4\pi KR^2t,$$

which is 1.01 meV with the second radius. The leading-logarithm formula $2\pi D^2t/[K\ln(\Delta/R)]$, with the first radius, gives 0.872 meV. The thermal energy $k_BT$ is 25.9 meV, more than ten times the depth.

The trial energy tends to $8\pi At$ as $R\to0$. The depth is therefore the energy that holds the radius of this model skyrmion against shrinking to zero within the continuum description, and at the stated temperature it is smaller than $k_BT$.